# Locating step-terminating dislocations in AFM height maps by wrapped plaquette sums: a numerical check

```python
"""Dislocations in an atomic-force height map from wrapped differences.

Result under test: wrap neighbouring height differences into one step height c
and sum them counterclockwise round each pixel plaquette. The sum is s*c, with
s*c the enclosed normal Burgers component, if the lattice-plane height plus
noise changes by less than c/2 along every edge. Broken edges make opposite
pairs of residues, which are removed by matching.
Symbols: p pixel side, L terrace width, R tip radius, sigma pixel noise,
nu Poisson ratio, b_e in-plane Burgers component. Lengths are in nm.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import linear_sum_assignment
from scipy.spatial.distance import cdist
from scipy.special import ellipe, ellipkm1, erfc

rng = np.random.default_rng(12)

# Rough typical values for an Au(111) film and an ordinary AFM.
lattice = 0.408
nu = 0.42
tip_radius = 10.0
sigma = 0.010
pixel = 4.0
n_pix = 128
terrace = 80.0
shear_modulus = 27e9       # Pa
fault_energy = 0.03        # J/m^2
reconstruction = 0.02      # nm, corrugation

normal = np.ones(3) / np.sqrt(3)
burgers = lattice / 2 * np.array([1.0, 1.0, 0.0])
step = float(burgers @ normal)
b_edge = float(np.linalg.norm(burgers - step * normal))
assert abs(step - lattice / np.sqrt(3)) < 1e-12


def wrap(difference, height):
    return difference - height * np.round(difference / height)


def residues(height_map, height):
    """Integer charge of every plaquette, indexed [row, column]."""
    dx = wrap(np.diff(height_map, axis=1), height)
    dy = wrap(np.diff(height_map, axis=0), height)
    ratio = (dx[:-1] + dy[:, 1:] - dx[1:] - dy[:, :-1]) / height
    charge = np.rint(ratio).astype(int)
    assert np.max(np.abs(ratio - charge)) < 1e-8
    return charge


# Bulk edge dislocation: check equilibrium and the normal stress to be removed.
x, y = sp.symbols("x y", positive=True)
v = sp.Rational(21, 50)
r2 = x**2 + y**2
ux = (sp.atan(y / x) + x * y / (2 * (1 - v) * r2)) / (2 * sp.pi)
uy = -((1 - 2 * v) * sp.log(r2) / (4 * (1 - v))
       + (x**2 - y**2) / (4 * (1 - v) * r2)) / (2 * sp.pi)
divergence = sp.diff(ux, x) + sp.diff(uy, y)
for component, axis in ((ux, x), (uy, y)):
    balance = ((1 - 2 * v) * (sp.diff(component, x, 2)
               + sp.diff(component, y, 2)) + sp.diff(divergence, axis))
    assert abs(float(balance.subs({x: 1.3, y: 0.7}).evalf())) < 1e-12
stress_zz = 2 * v / (1 - 2 * v) * divergence     # unit b and shear modulus
stress_value = float(stress_zz.subs({x: 1.3, y: 0.7}).evalf())
stress_formula = -nu * 0.7 / (np.pi * (1 - nu) * (1.3**2 + 0.7**2))
assert abs(stress_value - stress_formula) < 1e-12


def angular_kernel(s):
    """Integral of cos(t)/sqrt(1+s^2-2 s cos(t)) over a full turn."""
    m1 = ((1 - s) / (1 + s))**2
    return ((1 + s*s) * 4 * ellipkm1(m1) / (1 + s)
            - 4 * (1 + s) * ellipe(1 - m1)) / (2 * s)


# The outer region is folded into 0 < s < 1 by inversion.
load_integral = quad(lambda s: angular_kernel(s) * (1 + 1 / s), 0, 1,
                     epsabs=1e-8, epsrel=1e-8, limit=200)[0]
stress_amplitude = -stress_value * (1.3**2 + 0.7**2) / 0.7
lift = (1 - nu) / (2 * np.pi) * stress_amplitude * load_integral * b_edge
assert abs(lift - nu * b_edge / np.pi) < 1e-6

# Random core positions in the central plaquette of a small map.
gx, gy = np.meshgrid(np.arange(6.0), np.arange(6.0))
trials = 2000
same_plaquette = 0
largest_ramp = 0.0
expected = np.zeros((5, 5), int)
expected[2, 2] = 1
for _ in range(trials):
    cx, cy = 2 + rng.random(2)
    X, Y = gx - cx, gy - cy
    helicoid = step * np.arctan2(Y, X) / (2 * np.pi)
    integers = rng.integers(-3, 4, size=X.shape)
    assert np.array_equal(residues(helicoid + step * integers, step), expected)
    ramp = np.abs(wrap(np.diff(helicoid, axis=1), step)).max() / step
    largest_ramp = max(largest_ramp, ramp)
    beta = 2 * np.pi * rng.random()
    bump = lift * (Y * np.cos(beta) - X * np.sin(beta)) / np.hypot(X, Y)
    charge = residues(helicoid + bump, step)
    assert charge[1:4, 1:4].sum() == 1
    same_plaquette += int(np.array_equal(charge, expected))
assert largest_ramp < 0.5

# A double core, and a core split into one-third and two-thirds of a step.
gx, gy = np.meshgrid(np.arange(12.0), np.arange(12.0))
double = 2 * step * np.arctan2(gy - 5.56, gx - 5.44) / (2 * np.pi)
q_double = residues(double, step)
assert q_double.sum() == 2 and np.abs(q_double).max() == 1
split = step / (2 * np.pi) * (np.arctan2(gy - 5.56, gx - 4.94) / 3
                            + 2 * np.arctan2(gy - 5.56, gx - 5.94) / 3)
q_split = residues(split, step)
assert q_split.sum() == 1

# Core columns and rows in pixels, sign, direction of in-plane component.
cores = np.array([[37.44, 40.56, 1, 0.4],
                  [90.56, 47.44, -1, 2.1],
                  [62.44, 92.56, 1, 4.0]])


def surface(px, py, jitter=0.0):
    """Spiral surface made of lattice-plane terraces and full steps."""
    psi = np.zeros_like(px)
    bump = np.zeros_like(px)
    nearest = np.full_like(px, np.inf)
    for column, row, sign, beta in cores:
        X, Y = px - column * pixel, py - row * pixel
        r = np.sqrt(X * X + Y * Y)
        psi += sign * np.arctan2(Y, X) / (2 * np.pi)
        bump += lift * (Y * np.cos(beta) - X * np.sin(beta)) / r
        nearest = np.minimum(nearest, r)
    envelope = -nearest / terrace + jitter
    return step * (envelope - np.mod(envelope - psi, 1.0)) + bump


px, py = np.meshgrid(np.arange(n_pix) * pixel, np.arange(n_pix) * pixel)
ideal = surface(px, py)
q_ideal = residues(ideal, step)
q_true = np.zeros_like(q_ideal)
for column, row, sign, _ in cores:
    q_true[int(row), int(column)] = int(sign)
assert np.array_equal(q_ideal, q_true)
for factor in (0.95, 1.05):
    assert np.array_equal(residues(ideal, factor * step), q_true)
row_jitter = 0.1 * rng.standard_normal((n_pix, 1))
assert np.array_equal(residues(surface(px, py, row_jitter), step), q_true)
island = step * (np.hypot(px - 260, py - 240) < 25)
assert np.array_equal(residues(ideal + island, step), q_true)
q_rounded = residues(step * np.round(ideal / step), step)

# Tip image: highest contact of a parabola, on two contact grids.
fine = ideal.copy()
coarse = ideal.copy()
spacing = 0.2
reach = 16
for i in range(-reach, reach + 1):
    for j in range(-reach, reach + 1):
        distance2 = (i * i + j * j) * spacing**2
        if distance2 > (reach * spacing)**2:
            continue
        contact = (surface(px + i * spacing, py + j * spacing)
                   - distance2 / (2 * tip_radius))
        np.maximum(fine, contact, out=fine)
        if i % 2 == 0 and j % 2 == 0:
            np.maximum(coarse, contact, out=coarse)
grid_shift = float(np.sqrt(np.mean((fine - coarse)**2)))
assert grid_shift < sigma

match_cap = 4.5
border = 5


def locate(charge):
    """Cancel close opposite residues; return column, row and sign."""
    plus = np.argwhere(charge > 0)
    minus = np.argwhere(charge < 0)
    keep_plus = np.ones(len(plus), bool)
    keep_minus = np.ones(len(minus), bool)
    if len(plus) and len(minus):
        distance = cdist(plus, minus)
        a, b = linear_sum_assignment(np.minimum(distance, match_cap))
        close = distance[a, b] < match_cap
        keep_plus[a[close]] = False
        keep_minus[b[close]] = False
    found = []
    for points, sign in ((plus[keep_plus], 1), (minus[keep_minus], -1)):
        for row, column in points:
            if border <= min(row, column) and max(row, column) < n_pix-1-border:
                found.append((column + 0.5, row + 0.5, sign))
    return found


def location_error(found):
    """Largest core error in pixels, infinite if number or signs are wrong."""
    if sorted(f[2] for f in found) != sorted(cores[:, 2].astype(int)):
        return np.inf
    return max(min(np.hypot(f[0] - c[0], f[1] - c[1])
                   for f in found if f[2] == int(c[2])) for c in cores)


noise_runs = 20
errors = []
raw_counts = []
first_found = None
first_noise_only = 0
for run in range(noise_runs):
    noise = sigma * rng.standard_normal(fine.shape)
    charge = residues(fine + noise, step)
    found = locate(charge)
    errors.append(location_error(found))
    raw_counts.append(np.count_nonzero(charge))
    if run == 0:
        first_found = found
        first_noise_only = np.count_nonzero(residues(ideal + noise, step))
errors = np.array(errors)
good = errors <= 3.0
q_tip = residues(fine, step)
assert np.count_nonzero(q_tip) > len(cores)
assert good.sum() >= 15

# Noise law on a flat terrace, with enough edges for a five percent test.
test_sigma = 0.030
flat = test_sigma * rng.standard_normal((1000, 1000))
broken = sum(np.count_nonzero(np.abs(np.diff(flat, axis=a)) > step / 2)
             for a in (0, 1))
predicted = 2 * 1000 * 999 * erfc(step / (4 * test_sigma))
assert abs(broken / predicted - 1) < 0.05

# Width of a split dislocation for screw and edge character.
partial = lattice / np.sqrt(6)
base = shear_modulus * (partial * 1e-9)**2 / (8*np.pi*fault_energy) * 1e9
split_screw = base * (2 - 3 * nu) / (1 - nu)
split_edge = base * (2 + nu) / (1 - nu)
bohr = physical_constants["Bohr radius"][0] * 1e9
edges = 2 * n_pix * (n_pix - 1)

print(f"lattice constant, rough input: {lattice:.3f} nm")
print(f"step height c: {step:.4f} nm = {step / bohr:.4f} bohr")
print(f"in-plane Burgers component: {b_edge:.4f} nm")
print(f"Poisson ratio, rough input: {nu:.2f}")
print(f"map: {n_pix} x {n_pix} pixels, pixel side {pixel:.1f} nm")
print(f"terrace width: {terrace:.1f} nm")
print(f"tip radius: {tip_radius:.1f} nm; pixel noise: {sigma:.3f} nm")
print(f"Boussinesq load integral / (2 pi): {load_integral/(2*np.pi):.7f}")
print(f"edge-component lift amplitude: {lift:.4f} nm = {lift/step:.4f} c")
print(f"ideal random cores tested: {trials}, all in correct plaquette")
print(f"largest ramp on a horizontal edge: {largest_ramp:.4f} c")
print(f"with edge lift, correct plaquette: {100*same_plaquette/trials:.1f} %")
print(f"double core: total {q_double.sum()}, "
      f"residues {np.count_nonzero(q_double)}")
print(f"split core, 1 pixel apart: total {q_split.sum()}, "
      f"residues {np.count_nonzero(q_split)}")
print(f"raw residues, ideal map: {np.count_nonzero(q_ideal)}")
print(f"raw residues, heights rounded to c: {np.count_nonzero(q_rounded)}")
print(f"raw residues, noise only, first run: {first_noise_only}")
print(f"raw residues, tip only: {np.count_nonzero(q_tip)}")
print(f"raw residues, tip and noise, first run: {raw_counts[0]}")
print(f"raw residues, tip and noise, mean: {np.mean(raw_counts):.1f}")
print(f"matching cap: {match_cap:.1f} pixels = {match_cap*pixel:.1f} nm")
print(f"discarded border: {border} plaquettes")
for column, row, sign, _ in cores:
    print(f"true core: x {column*pixel:.2f} nm, y {row*pixel:.2f} nm, "
          f"sign {int(sign):+d}")
for column, row, sign in first_found:
    print(f"found core, first run: x {column*pixel:.1f} nm, "
          f"y {row*pixel:.1f} nm, sign {sign:+d}")
print(f"runs with all cores within 3 pixels: {good.sum()} of {noise_runs}")
print(f"largest error in those runs: {errors[good].max():.2f} pixels "
      f"= {errors[good].max()*pixel:.2f} nm")
print(f"tip contact grids: {2*spacing:.1f} and {spacing:.1f} nm")
print(f"rms height shift between grids: {grid_shift:.5f} nm")
print(f"step broadening by tip: {np.sqrt(2*tip_radius*step):.3f} nm")
print(f"noise test at {test_sigma:.3f} nm: {broken} broken edges, "
      f"predicted {predicted:.1f}")
for value in (0.010, 0.020, 0.030):
    print(f"expected broken edges in flat map, noise {value:.3f} nm: "
          f"{edges*erfc(step/(4*value)):.3g}")
print("step calibration errors tested: -5 % and +5 %, residues unchanged for these three cores, all near plaquette centres; cores elsewhere can shift")
print(f"reconstruction corrugation, rough: {reconstruction:.3f} nm "
      f"= {reconstruction/step:.3f} c")
print(f"hillock slope: {np.degrees(np.arctan(step/terrace)):.3f} degrees")
print(f"hillock height change per pixel: {pixel/terrace:.3f} c")
print(f"shear modulus, rough: {shear_modulus/1e9:.0f} GPa; "
      f"fault energy, rough: {fault_energy*1000:.0f} mJ/m2")
print(f"partial splitting, screw to edge: {split_screw:.2f} to "
      f"{split_edge:.2f} nm")
print("all tests passed")
```

It prints:

```
lattice constant, rough input: 0.408 nm
step height c: 0.2356 nm = 4.4514 bohr
in-plane Burgers component: 0.1666 nm
Poisson ratio, rough input: 0.42
map: 128 x 128 pixels, pixel side 4.0 nm
terrace width: 80.0 nm
tip radius: 10.0 nm; pixel noise: 0.010 nm
Boussinesq load integral / (2 pi): 1.0000000
edge-component lift amplitude: 0.0223 nm = 0.0945 c
ideal random cores tested: 2000, all in correct plaquette
largest ramp on a horizontal edge: 0.4999 c
with edge lift, correct plaquette: 73.2 %
double core: total 2, residues 2
split core, 1 pixel apart: total 1, residues 1
raw residues, ideal map: 3
raw residues, heights rounded to c: 0
raw residues, noise only, first run: 3
raw residues, tip only: 43
raw residues, tip and noise, first run: 79
raw residues, tip and noise, mean: 76.7
matching cap: 4.5 pixels = 18.0 nm
discarded border: 5 plaquettes
true core: x 149.76 nm, y 162.24 nm, sign +1
true core: x 362.24 nm, y 189.76 nm, sign -1
true core: x 249.76 nm, y 370.24 nm, sign +1
found core, first run: x 150.0 nm, y 158.0 nm, sign +1
found core, first run: x 250.0 nm, y 370.0 nm, sign +1
found core, first run: x 362.0 nm, y 190.0 nm, sign -1
runs with all cores within 3 pixels: 20 of 20
largest error in those runs: 2.32 pixels = 9.27 nm
tip contact grids: 0.4 and 0.2 nm
rms height shift between grids: 0.00175 nm
step broadening by tip: 2.171 nm
noise test at 0.030 nm: 10870 broken edges, predicted 10992.4
expected broken edges in flat map, noise 0.010 nm: 2.67e-12
expected broken edges in flat map, noise 0.020 nm: 1.02
expected broken edges in flat map, noise 0.030 nm: 179
step calibration errors tested: -5 % and +5 %, residues unchanged for these three cores, all near plaquette centres; cores elsewhere can shift
reconstruction corrugation, rough: 0.020 nm = 0.085 c
hillock slope: 0.169 degrees
hillock height change per pixel: 0.050 c
shear modulus, rough: 27 GPa; fault energy, rough: 30 mJ/m2
partial splitting, screw to edge: 1.27 to 4.15 nm
all tests passed
```
